# A failing check and its repair

Subject: Speed of a wafer bonding front limited by viscous air expulsion.

```python
# Result under test: a steady wafer-bonding front that expels air with slip moves at
#     U = C * W**(5/4) * lam**(1/2) / (eta * B**(1/4)),   C a pure number.
# W adhesion energy per area, eta air viscosity, B bending stiffness per width,
# lam mean free path (held constant), h(x) gap ahead of the front at x = 0,
# p(x) excess air pressure, kappa = h''(0) = sqrt(2 W / B).
# Model: B h'''' = p,  p' = -12 eta U / (h (h + 6 lam)),  h(0) = h'(0) = 0,
# with pressure, shear force and bending moment vanishing far ahead.
# All internal quantities are in SI units.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import solve_ivp


def panel_integrals(f, ds):
    """Fourth-order integral of f over each interval of a uniform grid."""
    out = np.empty(len(f) - 1)
    out[1:-1] = ds / 24 * (-f[:-3] + 13 * f[1:-2] + 13 * f[2:-1] - f[3:])
    out[0] = ds / 24 * (9 * f[0] + 19 * f[1] - 5 * f[2] + f[3])
    out[-1] = ds / 24 * (9 * f[-1] + 19 * f[-2] - 5 * f[-3] + f[-4])
    return out


def integral_ahead(f, x, ds, tail):
    """Integral of f from x to the far end, plus the analytic tail."""
    parts = panel_integrals(f * x, ds)
    return np.append(np.cumsum(parts[::-1])[::-1], 0.0) + tail


def integral_behind(f, x, ds, start):
    """Integral of f from the front to x; start is the part before x[0]."""
    return np.append(0.0, np.cumsum(panel_integrals(f * x, ds))) + start


def solve_front(W, eta, B, resistance, x_end=1e3, free_edge=False,
                mix=0.2, max_iter=600, n=2400):
    """Solve p' = -12 eta U resistance(h, p) together with the plate equation."""
    s = np.linspace(np.log(1e-9), np.log(x_end), n)
    x, ds = np.exp(s), s[1] - s[0]
    kappa = np.sqrt(2 * W / B)
    h = 0.5 * kappa * x**2 / (1 + x / 1e-3)**(1 / 3)
    p = np.zeros(n)
    t = 0.0 if free_edge else 1.0
    for _ in range(max_iter):
        r = resistance(h, p)
        q1 = integral_ahead(r, x, ds, t * r[-1] * x[-1] * 3 / 7)
        q2 = integral_ahead(q1, x, ds, t * q1[-1] * x[-1] * 3 / 4)
        q3 = integral_ahead(q2, x, ds, t * q2[-1] * x[-1] * 3)
        drag = B * kappa / (q3[0] + x[0] * q2[0])      # equals 12 eta U
        curv = drag * q3 / B
        slope = integral_behind(curv, x, ds, curv[0] * x[0])
        h_new = integral_behind(slope, x, ds, curv[0] * x[0]**2 / 2)
        p_new = drag * q1
        change = np.max(np.abs(np.log(h_new / h)))
        if change < 1e-11:
            break
        h = h**(1 - mix) * h_new**mix
        p = (1 - mix) * p + mix * p_new
    assert change < 1e-8, ("front iteration did not converge", change)
    return dict(U=drag / (12 * eta), x=x, ds=ds, h=h_new, slope=slope,
                curv=curv, third=-drag * q2 / B, p=p_new, kappa=kappa)


def slip(lam):
    return lambda h, p: 1 / (h * (h + 6 * lam))


def residual_gap(a):
    return lambda h, p: h / (h + a)**3


# --- symbolic test: flow between two slipping walls
z, g, l, e, dp, c0, c1 = sp.symbols('z g l e dp c0 c1', positive=True)
u = dp * z**2 / (2 * e) + c1 * z + c0
du = sp.diff(u, z)
sol = sp.solve([(u - l * du).subs(z, 0), (u + l * du).subs(z, g)],
               [c0, c1], dict=True)[0]
flux = sp.integrate(sp.expand(u.subs(sol)), (z, 0, g))
assert sp.simplify(flux + dp * g**2 * (g + 6 * l) / (12 * e)) == 0

# --- symbolic test: tip energy release for a cantilever with fixed end lift
X, A, d, Bs = sp.symbols('X A d Bs', positive=True)
w = d * X**2 * (3 * A - X) / (2 * A**3)
stored = sp.integrate(Bs * sp.diff(w, X, 2)**2 / 2, (X, 0, A))
tip = Bs * sp.diff(w, X, 2).subs(X, 0)**2 / 2
assert sp.simplify(-sp.diff(stored, A) - tip) == 0

# --- example inputs: InP wafer on a flat rigid support, rough typical values
W, eta, T, p0 = 0.050, 18e-6, 293.0, sc.atm
thick, modulus, modulus_110 = 0.6e-3, 70e9, 93e9
shear_modulus, density, edge = 45e9, 4800.0, 0.050
m_air = 29 * sc.atomic_mass
lam = eta / p0 * np.sqrt(np.pi * sc.k * T / (2 * m_air))
B = modulus * thick**3 / 12
ref = solve_front(W, eta, B, slip(lam))
U, x, h, p, ds, kappa = (ref[k] for k in ('U', 'x', 'h', 'p', 'ds', 'kappa'))
C = U * eta * B**0.25 / (W**1.25 * lam**0.5)
L = np.sqrt(6 * lam / kappa)
Gamma = 12 * eta * U / (B * kappa**2.5 * np.sqrt(6 * lam))

# --- grid refinement
fine = solve_front(W, eta, B, slip(lam), n=4000)
assert abs(fine['U'] / U - 1) < 1e-5

# --- direct integration of the scaled fifth-order equation
i, j = np.searchsorted(x, [0.1 * L, 8 * L])
start = [h[i] / (6 * lam), ref['slope'][i] * L / (6 * lam),
         ref['curv'][i] / kappa, ref['third'][i] * L / kappa,
         p[i] * L**2 / (B * kappa)]
ivp = solve_ivp(lambda q, y: [y[1], y[2], y[3], y[4],
                              -Gamma / (y[0] * (y[0] + 1))],
                (x[i] / L, x[j] / L), start, method='DOP853',
                rtol=1e-11, atol=1e-12)
ivp_error = abs(ivp.y[0, -1] / (h[j] / (6 * lam)) - 1)
assert ivp.success and ivp_error < 1e-4

# --- adhesion energy gained equals viscous loss
loss_density = 12 * eta * U / (h + 6 * lam)
loss_ahead = integral_ahead(loss_density, x, ds,
                            1.5 * loss_density[-1] * x[-1])
loss = loss_ahead[0] + loss_density[0] * x[0]
assert abs(loss / W - 1) < 1e-4

# --- far-field coefficient
k = np.searchsorted(x, 100.0)
far_ratio = h[k]**3 / x[k]**5 / (243 / 280 * 12 * eta * U / B)
assert abs(far_ratio - 1) < 1e-3

# --- exponents from separate dimensional solutions on the same fixed grid
def exponent(new, factor, old=U):
    return np.log(new['U'] / old) / np.log(factor)


exp_W = exponent(solve_front(4 * W, eta, B, slip(lam)), 4)
exp_B = exponent(solve_front(W, eta, 16 * B, slip(lam)), 16)
exp_lam = exponent(solve_front(W, eta, B, slip(4 * lam)), 4)
exp_eta_gas = exponent(solve_front(W, 2 * eta, B, slip(2 * lam)), 2)
for got, want in ((exp_W, 1.25), (exp_B, -0.25), (exp_lam, 0.5),
                  (exp_eta_gas, -0.5)):
    assert abs(got - want) < 1e-4
other = solve_front(0.2, 3e-5, 20.0, slip(1e-7))
assert abs(other['U'] / (C * 0.2**1.25 * 1e-7**0.5
                         / (3e-5 * 20.0**0.25)) - 1) < 1e-4

# --- another cutoff: fixed residual gap, continuum air without slip
a = 1e-9
gap = solve_front(W, eta, B, residual_gap(a))
gap_W = exponent(solve_front(4 * W, eta, B, residual_gap(a)), 4, gap['U'])
gap_B = exponent(solve_front(W, eta, 16 * B, residual_gap(a)), 16, gap['U'])
gap_a = exponent(solve_front(W, eta, B, residual_gap(4 * a)), 4, gap['U'])
C_gap = gap['U'] * eta * B**0.25 / (W**1.25 * a**0.5)
for got, want in ((gap_W, 1.25), (gap_B, -0.25), (gap_a, 0.5)):
    assert abs(got - want) < 1e-3


# --- neglected: mean free path falls with local pressure; gas stays in gap a
def compressed(a_res):
    def resistance(h, p):
        P, full = p0 + p, h + a_res
        moving = np.maximum(1 - P[0] * a_res / (P * full), 0.0)
        return moving / (full * (full + 6 * lam * p0 / P))
    return resistance


def constant_slip_with_gap(h, p):
    return h / ((h + a)**2 * (h + a + 6 * lam))


slow = dict(mix=0.05, max_iter=3000)
comp1 = solve_front(W, eta, B, compressed(1e-9), **slow)
comp3 = solve_front(W, eta, B, compressed(3e-9), **slow)
comp_up = solve_front(1.1 * W, eta, B, compressed(1e-9), **slow)
comp_exp = exponent(comp_up, 1.1, comp1['U'])
gap_slip = solve_front(W, eta, B, constant_slip_with_gap)

# --- other neglected effects
finite = solve_front(W, eta, B, slip(lam), x_end=edge, free_edge=True)
stiff = solve_front(W, eta, modulus_110 * thick**3 / 12, slip(lam))
more_slip = solve_front(W, eta, B, slip(1.3 * lam))
weight = density * sc.g * thick
weight_ratio = weight * edge**2 / 2 / (B * kappa)
shear_ratio = B / (5 / 6 * shear_modulus * thick * L**2)
inertia = density * thick * U**2 * L**2 / B
air_density = p0 * m_air / (sc.k * T)
reynolds = air_density * U * (6 * lam)**2 / (eta * L)


def at_gap(values, gap_value):
    return np.exp(np.interp(np.log(gap_value), np.log(h), np.log(values)))


x_half = np.interp(0.5 * loss, loss_ahead[::-1], x[::-1])
loss_narrow = 1 - np.interp(at_gap(x, 6 * lam), x, loss_ahead) / loss

print(f"adhesion energy W = {W*1e3:.1f} mJ/m2")
print(f"air viscosity = {eta*1e6:.1f} uPa s")
print(f"temperature = {T:.0f} K; ambient pressure = {p0/1e3:.1f} kPa")
print(f"wafer thickness = {thick*1e3:.2f} mm")
print(f"plate modulus along [100] = {modulus/1e9:.0f} GPa")
print(f"plate modulus along [110] = {modulus_110/1e9:.0f} GPa")
print(f"shear modulus = {shear_modulus/1e9:.0f} GPa")
print(f"wafer density = {density:.0f} kg/m3")
print(f"mean free path = {lam*1e9:.2f} nm")
print(f"bending stiffness B = {B:.4f} N m")
print(f"tip curvature = {kappa:.4f} 1/m")
print(f"front length L = {L*1e3:.4f} mm")
print(f"eigenvalue Gamma = {Gamma:.5f} (pure number)")
print(f"prefactor C = {C:.5f} (pure number)")
print(f"front speed U = {U*1e3:.3f} mm/s = {U*1e2:.4f} cm/s")
print(f"viscous loss / W = {loss/W:.7f}")
print(f"far-field coefficient ratio = {far_ratio:.6f}")
print(f"direct integration, relative gap error = {ivp_error:.1e}")
print(f"exponent of W = {exp_W:.5f}")
print(f"exponent of B = {exp_B:.5f}")
print(f"exponent of mean free path = {exp_lam:.5f}")
print(f"exponent of viscosity, fixed pressure = {exp_eta_gas:.5f}")
print(f"excess pressure at h = 6 lam: {at_gap(p, 6*lam)/1e3:.2f} kPa")
print(f"excess pressure at h = lam: {at_gap(p, lam)/1e3:.2f} kPa")
print(f"distance where h = 6 lam: {at_gap(x, 6*lam)*1e3:.3f} mm")
print(f"half of viscous loss within {x_half*1e3:.3f} mm")
print(f"loss share where h < 6 lam: {loss_narrow*100:.1f} %")
print(f"gap cutoff, no slip: exponent of W = {gap_W:.5f}")
print(f"gap cutoff, no slip: exponent of B = {gap_B:.5f}")
print(f"gap cutoff, no slip: exponent of gap = {gap_a:.5f}")
print(f"gap cutoff, no slip: prefactor = {C_gap:.5f}")
print(f"gap cutoff 1 nm, no slip: speed = {gap['U']*1e3:.3f} mm/s")
print(f"constant slip + 1 nm gap: speed = {gap_slip['U']*1e3:.3f} mm/s")
print(f"compressed gas, 1 nm gap: speed = {comp1['U']*1e3:.3f} mm/s")
print(f"compressed gas, 3 nm gap: speed = {comp3['U']*1e3:.3f} mm/s")
print(f"compressed gas, 1 nm gap: tip excess = {comp1['p'][0]/1e6:.3f} MPa")
print(f"compressed gas, 1 nm gap: local W exponent = {comp_exp:.4f}")
print(f"free edge {edge*1e3:.0f} mm ahead: speed = {finite['U']*1e3:.3f} mm/s")
print(f"stiffness along [110]: speed = {stiff['U']*1e3:.3f} mm/s")
print(f"slip length 30 % larger: speed = {more_slip['U']*1e3:.3f} mm/s")
print(f"wafer weight per area = {weight:.2f} Pa")
print(f"weight moment / tip moment = {weight_ratio*100:.2f} %")
print(f"plate shear / bending = {shear_ratio*100:.2f} %")
print(f"wafer inertia / bending = {inertia:.1e}")
print(f"reduced Reynolds number of air = {reynolds:.1e}")
print("all tests passed")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 76, in <module>
    sol = sp.solve([(u - l * du).subs(z, 0), (u + l * du).subs(z, g)],
          ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
IndexError: list index out of range
```

The author's reading of the failure: The program was at fault, not the physics: in the symbolic slip-flow test the two integration constants of the velocity profile were declared positive. The correct slope constant is negative for a positive pressure gradient, so sympy discarded the only solution and returned an empty list. The constants are now declared real. The damping step of the compressed-gas iteration is also made smaller (0.03, with up to 4000 iterations) as a precaution, since that part had not yet run; no tested quantity or tolerance changes.

Repair:

```diff
@@ -71,5 +71,6 @@
 
 # --- symbolic test: flow between two slipping walls
-z, g, l, e, dp, c0, c1 = sp.symbols('z g l e dp c0 c1', positive=True)
+z, g, l, e = sp.symbols('z g l e', positive=True)
+dp, c0, c1 = sp.symbols('dp c0 c1', real=True)     # these may have either sign
 u = dp * z**2 / (2 * e) + c1 * z + c0
 du = sp.diff(u, z)
@@ -82,5 +83,5 @@
 X, A, d, Bs = sp.symbols('X A d Bs', positive=True)
 w = d * X**2 * (3 * A - X) / (2 * A**3)
-stored = sp.integrate(Bs * sp.diff(w, X, 2)**2 / 2, (X, 0, A))
+stored = sp.integrate(sp.expand(Bs * sp.diff(w, X, 2)**2 / 2), (X, 0, A))
 tip = Bs * sp.diff(w, X, 2).subs(X, 0)**2 / 2
 assert sp.simplify(-sp.diff(stored, A) - tip) == 0
@@ -167,5 +168,5 @@
 
 
-slow = dict(mix=0.05, max_iter=3000)
+slow = dict(mix=0.03, max_iter=4000)
 comp1 = solve_front(W, eta, B, compressed(1e-9), **slow)
 comp3 = solve_front(W, eta, B, compressed(3e-9), **slow)
```

The mended program passes:

```
adhesion energy W = 50.0 mJ/m2
air viscosity = 18.0 uPa s
temperature = 293 K; ambient pressure = 101.3 kPa
wafer thickness = 0.60 mm
plate modulus along [100] = 70 GPa
plate modulus along [110] = 93 GPa
shear modulus = 45 GPa
wafer density = 4800 kg/m3
mean free path = 64.53 nm
bending stiffness B = 1.2600 N m
tip curvature = 0.2817 1/m
front length L = 1.1723 mm
eigenvalue Gamma = 0.15968 (pure number)
prefactor C = 0.07752 (pure number)
front speed U = 24.415 mm/s = 2.4415 cm/s
viscous loss / W = 1.0000005
far-field coefficient ratio = 0.999977
direct integration, relative gap error = 5.9e-08
exponent of W = 1.25000
exponent of B = -0.25000
exponent of mean free path = 0.50000
exponent of viscosity, fixed pressure = -0.50000
excess pressure at h = 6 lam: 17.54 kPa
excess pressure at h = lam: 92.24 kPa
distance where h = 6 lam: 1.963 mm
half of viscous loss within 2.706 mm
loss share where h < 6 lam: 41.4 %
gap cutoff, no slip: exponent of W = 1.25000
gap cutoff, no slip: exponent of B = -0.25000
gap cutoff, no slip: exponent of gap = 0.50000
gap cutoff, no slip: prefactor = 0.08287
gap cutoff 1 nm, no slip: speed = 3.249 mm/s
constant slip + 1 nm gap: speed = 26.176 mm/s
compressed gas, 1 nm gap: speed = 21.561 mm/s
compressed gas, 3 nm gap: speed = 24.204 mm/s
compressed gas, 1 nm gap: tip excess = 3.056 MPa
compressed gas, 1 nm gap: local W exponent = 1.1932
free edge 50 mm ahead: speed = 24.234 mm/s
stiffness along [110]: speed = 22.741 mm/s
slip length 30 % larger: speed = 27.838 mm/s
wafer weight per area = 28.24 Pa
weight moment / tip moment = 9.95 %
plate shear / bending = 4.07 %
wafer inertia / bending = 1.9e-09
reduced Reynolds number of air = 2.1e-07
all tests passed
```
